# Why Umklapp thermal resistance freezes out on cooling: test program

```python
# Result under test: Umklapp events have a minimum energy, so their thermal
# resistance W freezes out exponentially. With a common phonon drift,
# kappa = B^2/(T F), F = sum_G R_G (hbar G_x)^2/(kB T).
# R_G: equilibrium event rate per volume; B: heat flux per drift velocity.
# Model: two TA branches and one LA branch, energy = top*sin(pi q/G), q <= G/2.
# Three-phonon threshold: E3 = 2 EL^2 ET/(EL^2+ET^2); EL, ET are branch tops.
# Coupling: |V|^2 = hbar^3 gamma^2 w1 w2 w3/(2 rho Volume c0^2).
import numpy as np
from scipy.constants import hbar, k as kB, e, atomic_mass

meV = 1e-3 * e
lattice = 0.543e-9
G = 2 * np.pi * np.sqrt(3) / lattice
qm = G / 2
ET, EL = 16 * meV, 42 * meV
density, gamma, c0 = 2330.0, 1.0, 6000.0
width, mass_variance = 0.5e-3, 2.0e-4
cT, cL = ET * np.pi / (hbar * G), EL * np.pi / (hbar * G)


def energy(q, top):
    return top * np.sin(np.pi * q / G)


def speed(q, top):
    return top * np.pi / (hbar * G) * np.cos(np.pi * q / G)


def wavevector(E, top):
    return G / np.pi * np.arcsin(np.clip(E / top, 0, 1))


def bose(E, T):
    return 1 / np.expm1(E / (kB * T))


def phase_integrals(T, umklapp=True, size=900):
    """Integral of q-space times w1 w2 w3 n1 n2 (n3+1) delta(w1+w2-w3)."""
    qmax = qm if umklapp else min(qm, 45 * kB * T / (hbar * cT))
    q = (np.arange(size) + 0.5) * qmax / size
    qa, qb = q[:, None], q[None, :]
    answers = []
    for channel in ("TT", "TL"):
        Ea = energy(qa, ET)
        if channel == "TT":
            Eb = energy(qb, ET)
            Ec = Ea + Eb
            valid = Ec < EL
            solved = wavevector(Ec, EL)
            q1, q2, q3 = qa, qb, solved
            E1, E2, E3 = Ea, Eb, Ec
        else:
            Ec = energy(qb, EL)
            Eb = Ec - Ea
            valid = Eb > 0
            Eb = np.where(valid, Eb, EL)
            solved = wavevector(Eb, EL)
            q1, q2, q3 = qa, solved, qb
            E1, E2, E3 = Ea, Eb, Ec
        if umklapp:
            low = np.maximum(abs(q1 - q2), G - q3)
            high = np.minimum(q1 + q2, G + q3)
            geometry = np.maximum(high - low, 0) / G
        else:
            geometry = 2.0 * ((q3 >= abs(q1 - q2)) & (q3 <= q1 + q2))
        use = valid & (geometry > 0)
        weight = bose(E1, T) * bose(E2, T) * (bose(E3, T) + 1)
        weight = weight * q1 * q2 * q3 * E1 * E2 * E3 / hbar**3
        jac = np.where(use, speed(solved, EL), 1.0)
        total = np.sum(np.where(use, weight * geometry / jac, 0))
        answers.append((2 * np.pi)**2 * total * (qmax / size)**2)
    return np.array(answers)


def event_rate(T, umklapp=True):
    # Factor 2: TA+TA has 4 ordered polarization pairs, halved for double
    # counting; TA+LA has 2 polarization pairs.
    factor = 2 * (2*np.pi)**-5 * hbar * gamma**2 / (2 * density * c0**2)
    return factor * phase_integrals(T, umklapp).sum()


radial = (np.arange(30000) + 0.5) * qm / 30000
dq = qm / 30000
branches = ((2, ET), (1, EL))


def gas(T):
    """B, inertia M, phonon number density, isotope loss F_iso, pressure.

    F_iso uses the long-wave density of states at all frequencies.
    """
    result = np.zeros(5)
    dos_factor = (2 / cT**3 + 1 / cL**3) / (2 * np.pi**2)
    atom_volume = lattice**3 / 8
    for count, top in branches:
        E, v = energy(radial, top), speed(radial, top)
        n = bose(E, T)
        measure = count * radial**2 * dq / (2 * np.pi**2)
        inertia = (hbar*radial)**2 * n * (n + 1) / (3 * kB * T)
        iso = np.pi/6 * atom_volume * mass_variance * dos_factor*(E/hbar)**4
        result += [np.sum(measure * E*v*hbar*radial*n*(n+1)/(3*kB*T)),
                   np.sum(measure * inertia), np.sum(measure * n),
                   np.sum(measure * inertia * iso),
                   np.sum(measure * hbar * radial * v * n / 3)]
    return result


def umklapp_loss(T):
    # Eight shortest reciprocal vectors: sum of G_x^2 is 8 G^2/3.
    return event_rate(T) * 8 * (hbar * G)**2 / (3 * kB * T)


def resistance(T):
    return T * umklapp_loss(T) / gas(T)[0]**2


def activation(function, T):
    lo, hi = 0.99 * T, 1.01 * T
    return np.log(function(hi)/function(lo)) / (1/(kB*lo) - 1/(kB*hi))


def power(function, T):
    return np.log(function(1.01*T)/function(0.99*T)) / np.log(1.01/0.99)


def search_threshold(Gsize, top=ET):
    q = np.linspace(0, qm, 1401)
    a, b = q[:, None], q[None, :]
    E = energy(a, top) + energy(b, top)
    ok = (E <= EL) & (a + b + wavevector(E, EL) >= Gsize * (1 - 1e-10))
    first = np.min(np.where(ok, E, np.inf))
    E3 = energy(b, EL) + 0 * a
    E2 = E3 - energy(a, top)
    ok = (E2 >= 0) & (a + b + wavevector(E2, EL) >= Gsize * (1 - 1e-10))
    return min(first, np.min(np.where(ok, E3, np.inf)))


# Threshold formula against a search over both three-phonon channels.
Emin = 2 * EL**2 * ET / (EL**2 + ET**2)
assert abs(search_threshold(G) / Emin - 1) < 0.002
phase = np.linspace(1e-6 * qm, qm, 4000)
slowest = min(np.min(energy(phase, top)/(hbar*phase)) for _, top in branches)
bound = hbar * slowest * G / 2
assert Emin > bound

# Four-phonon TA+TA -> TA+TA search: the general bound is approached.
q4 = np.linspace(0, qm, 71)
a, b, c = np.meshgrid(q4, q4, q4, indexing="ij")
Ein = energy(a, ET) + energy(b, ET)
E4 = Ein - energy(c, ET)
ok = (E4 >= -1e-12*ET) & (E4 <= ET*(1 + 1e-12))
ok &= a + b + c + wavevector(E4, ET) >= G * (1 - 1e-7)
four_threshold = np.min(Ein[ok])
assert abs(four_threshold / bound - 1) < 1e-3

# Direct three-dimensional sampling checks the TA+TA phase-space integral.
rng = np.random.default_rng(7)
half_window, test_T = 1.0 * meV, 100.0
sample_sum, hits, lowest, smallest_max = 0.0, 0, np.inf, np.inf
chunks, chunk_size = 8, 700000


def ball(size):
    vectors = rng.normal(size=(size, 3))
    radius = qm * rng.random(size)**(1/3)
    return vectors * (radius / np.linalg.norm(vectors, axis=1))[:, None]


for _ in range(chunks):
    v1, v2 = ball(chunk_size), ball(chunk_size)
    v3 = v1 + v2
    v3[:, 0] -= G
    q3 = np.sqrt(np.sum(v3**2, axis=1))
    inside = q3 < qm
    q1 = np.linalg.norm(v1[inside], axis=1)
    q2 = np.linalg.norm(v2[inside], axis=1)
    q3 = q3[inside]
    E1, E2, E3 = energy(q1, ET), energy(q2, ET), energy(q3, EL)
    near = abs(E1 + E2 - E3) < half_window
    E1, E2, E3 = E1[near], E2[near], E3[near]
    weight = E1*E2*E3/hbar**3 * bose(E1, test_T)*bose(E2, test_T)
    sample_sum += np.sum(weight * (bose(E3, test_T) + 1))
    hits += len(E1)
    lowest = min(lowest, np.min(E3))
    largest = np.maximum(np.maximum(q1[near], q2[near]), q3[near])
    smallest_max = min(smallest_max, np.min(largest))
volume = 4 * np.pi * qm**3 / 3
sampled = sample_sum*volume**2/(chunks*chunk_size)*hbar/(2*half_window)
reduced = phase_integrals(test_T)[0]
assert hits > 1000
assert abs(sampled / reduced - 1) < 0.08  # sampling noise and energy window
assert lowest > Emin - 2 * half_window and smallest_max >= G / 3

# Cheapest event, Bose identity, and net rate of a drifting gas.
q2min = wavevector(Emin - ET, ET)
q3min = wavevector(Emin, EL)
energies = np.array([ET, Emin - ET, Emin])
vectors = np.array([qm, q2min, -q3min])
assert abs(vectors[0] + vectors[1] - vectors[2] - G) < 1e-8 * G
n = bose(energies, 30)
rate_weight = n[0] * n[1] * (n[2] + 1)
assert np.isclose(rate_weight, np.exp(-Emin/(kB*30))*np.prod(n+1))


def net_rate(u):
    m = bose(energies - hbar * vectors * u, 30)
    return m[0]*m[1]*(m[2]+1) - (m[0]+1)*(m[1]+1)*m[2]


u = 0.1
numeric = (net_rate(u) - net_rate(-u)) / 2
assert np.isclose(numeric, rate_weight*hbar*G*u/(kB*30), rtol=1e-4)

# Heat flux and pressure force, each from its definition.
angles, angle_weights = np.polynomial.legendre.leggauss(12)


def heat_flux(u, T):
    total = 0.0
    for count, top in branches:
        E, v = energy(radial, top), speed(radial, top)
        for mu, wmu in zip(angles, angle_weights):
            occupied = bose(E - hbar*radial*mu*u, T)
            total += wmu*count*np.sum(radial**2*E*v*mu*occupied)
    return total * dq / (4 * np.pi**2)


flux_slope = (heat_flux(1.0, 30) - heat_flux(-1.0, 30)) / 2
assert np.isclose(flux_slope, gas(30)[0], rtol=1e-4)
pressure_slope = (gas(30.01)[4] - gas(29.99)[4]) / 0.02
assert np.isclose(pressure_slope, gas(30)[0] / 30, rtol=1e-4)
debye_B = 2*np.pi**2/45*(kB*2)**4/hbar**3*(2/cT**3 + 1/cL**3)
assert abs(gas(2)[0] / debye_B - 1) < 0.015

# Limiting temperature laws; finite-temperature corrections set tolerances.
slope_R, slope_W = activation(event_rate, 3), activation(resistance, 3)
assert abs(slope_R - Emin - 3*kB*3) < 0.35 * meV
assert abs(slope_W - Emin + 5*kB*3) < 0.35 * meV
normal_power = power(lambda T: event_rate(T, False), 3)
assert abs(normal_power - 8) < 0.25
high_power = power(resistance, 1500)
assert abs(high_power - 1) < 0.05

print(f"Shortest G: {G*1e-9:.2f} nm^-1; G/2: {qm*1e-9:.2f} nm^-1")
print(f"Branch tops TA, LA: {ET/meV:.1f}, {EL/meV:.1f} meV")
print(f"Model sound speeds TA, LA: {cT:.0f}, {cL:.0f} m/s")
print(f"Coupling inputs: gamma {gamma:.1f}, c0 {c0:.0f} m/s")
print(f"Density: {density:.0f} kg/m^3")
print(f"General Umklapp energy bound: {bound/meV:.2f} meV")
print(f"Three-phonon threshold E3: {Emin/meV:.2f} meV")
print(f"E3/kB: {Emin/kB:.1f} K")
print("Cheapest event (TA, TA, LA):")
print("  energies:", np.round(energies/meV, 2), "meV")
print("  signed q:", np.round(vectors*1e-9, 2), "nm^-1")
print(f"Sampled/reduced phase space: {sampled/reduced:.3f}")
print(f"Random events tested: {hits}")
print(f"Smallest largest-q/G in sample: {smallest_max/G:.3f}")
print(f"Event activation at 3 K: {slope_R/meV:.2f} meV")
print(f"Resistance activation at 3 K: {slope_W/meV:.2f} meV")
print(f"Resistance activation at 30 K: {activation(resistance,30)/meV:.2f} meV")
print(f"Normal event power at 3 K: {normal_power:.2f}")
print(f"Resistance power at 300 K: {power(resistance,300):.2f}")
print(f"Resistance power at 1500 K: {high_power:.3f}")

ratios, kappas = [], {}
for T in (20, 30, 40, 60):
    B, M, number, iso_loss, _ = gas(T)
    loss = umklapp_loss(T)
    kappa = B**2 / (T * loss)
    kappas[T] = kappa
    u_rate, iso_rate = loss / M, iso_loss / M
    n_rate = 3 * event_rate(T, False) / number
    wall_rate = c0 / width
    combined = B**2 / (T * M * (u_rate + iso_rate + wall_rate))
    ratios.append(n_rate / u_rate)
    n = bose(energies, T)
    print(f"T = {T} K: occupations {n[0]:.3e}, {n[1]:.3e}, {n[2]:.3e}")
    print(f"  exp(-E3/kBT) {np.exp(-Emin/(kB*T)):.3e}")
    print(f"  Umklapp-only kappa {kappa:.3e} W/(m K)")
    print(f"  loss rates U, isotope: {u_rate:.3e}, {iso_rate:.3e} 1/s")
    print(f"  normal rate per phonon {n_rate:.3e} 1/s")
    print(f"  kappa with walls and isotopes (long-wave DOS) {combined:.3e} W/(m K)")
assert ratios[0] > 10 and np.all(np.diff(ratios) < 0)
print(f"kappa_U(20 K)/kappa_U(40 K): {kappas[20]/kappas[40]:.1f}")
print(f"Crystal width {width*1e3:.1f} mm; wall rate {wall_rate:.2e} 1/s")
print(f"Isotope mass variance (rough): {mass_variance:.1e}")
for top in (14*meV, 19*meV):
    changed = search_threshold(G, top)
    factor = np.exp((Emin - changed)/(kB*30))
    print(f"TA top {top/meV:.0f} meV: E3 {changed/meV:.2f} meV, "
          f"30 K Boltzmann factor ratio {factor:.2f}")
next_threshold = search_threshold(4*np.pi/lattice)
print(f"Threshold for next G set: {next_threshold/meV:.2f} meV")
print(f"TA boundary occupation at 300 K: {bose(ET,300):.3f}")
print(f"Four-phonon threshold: {four_threshold/meV:.2f} meV")
advantage = np.exp((Emin-four_threshold)/(kB*20))
penalty = kB*20/(28*atomic_mass*c0**2)
print(f"Four-phonon exponential advantage at 20 K: {advantage:.1f}")
print(f"Classical squared strain at 20 K (quantum value far smaller): {penalty:.2e}")
print("tests ok")
```

Running it gives:

```
Shortest G: 20.04 nm^-1; G/2: 10.02 nm^-1
Branch tops TA, LA: 16.0, 42.0 meV
Model sound speeds TA, LA: 3810, 10002 m/s
Coupling inputs: gamma 1.0, c0 6000 m/s
Density: 2330 kg/m^3
General Umklapp energy bound: 16.00 meV
Three-phonon threshold E3: 27.94 meV
E3/kB: 324.3 K
Cheapest event (TA, TA, LA):
  energies: [16.   11.94 27.94] meV
  signed q: [10.02  5.38 -4.64] nm^-1
Sampled/reduced phase space: 0.995
Random events tested: 2649
Smallest largest-q/G in sample: 0.389
Event activation at 3 K: 28.89 meV
Resistance activation at 3 K: 26.82 meV
Resistance activation at 30 K: 13.91 meV
Normal event power at 3 K: 8.01
Resistance power at 300 K: 0.98
Resistance power at 1500 K: 0.999
T = 20 K: occupations 9.294e-05, 9.784e-04, 9.084e-08
  exp(-E3/kBT) 9.084e-08
  Umklapp-only kappa 7.437e+04 W/(m K)
  loss rates U, isotope: 5.640e+05, 4.804e+08 1/s
  normal rate per phonon 6.766e+06 1/s
  kappa with walls and isotopes (long-wave DOS) 8.508e+01 W/(m K)
T = 30 K: occupations 2.056e-03, 9.947e-03, 2.021e-05
  exp(-E3/kBT) 2.021e-05
  Umklapp-only kappa 3.849e+03 W/(m K)
  loss rates U, isotope: 2.244e+07, 8.020e+08 1/s
  normal rate per phonon 6.589e+07 1/s
  kappa with walls and isotopes (long-wave DOS) 1.032e+02 W/(m K)
T = 40 K: occupations 9.734e-03, 3.227e-02, 3.015e-04
  exp(-E3/kBT) 3.014e-04
  Umklapp-only kappa 1.048e+03 W/(m K)
  loss rates U, isotope: 1.239e+08, 9.347e+08 1/s
  normal rate per phonon 2.812e+08 1/s
  kappa with walls and isotopes (long-wave DOS) 1.212e+02 W/(m K)
T = 60 K: occupations 4.744e-02, 1.102e-01, 4.516e-03
  exp(-E3/kBT) 4.495e-03
  Umklapp-only kappa 3.025e+02 W/(m K)
  loss rates U, isotope: 6.640e+08, 1.174e+09 1/s
  normal rate per phonon 1.433e+09 1/s
  kappa with walls and isotopes (long-wave DOS) 1.086e+02 W/(m K)
kappa_U(20 K)/kappa_U(40 K): 71.0
Crystal width 0.5 mm; wall rate 1.20e+07 1/s
Isotope mass variance (rough): 2.0e-04
TA top 14 meV: E3 25.21 meV, 30 K Boltzmann factor ratio 2.89
TA top 19 meV: E3 31.55 meV, 30 K Boltzmann factor ratio 0.25
Threshold for next G set: 31.05 meV
TA boundary occupation at 300 K: 1.167
Four-phonon threshold: 16.00 meV
Four-phonon exponential advantage at 20 K: 1023.0
Classical squared strain at 20 K (quantum value far smaller): 1.65e-04
tests ok
```
